# From Linear to Square-Root Film Growth in a Stirred Reactor: a numerical check

```python
"""Stirred deposition reactor with first-order growth and second-order gas loss.

Result under test: the steady balance
    (C_in - C)/tau - a*k_s*C - k2*C**2 = 0
gives k2*C/beta = (sqrt(1+4x)-1)/2, x = C_in/C_star, C_star = beta**2*tau/k2,
so growth k_s*C/n_film goes from linear to square-root in C_in.
C_in, C : inlet and reactor precursor concentration (cm^-3)
tau     : residence time (s);  a : depositing area per volume (1/cm)
k_s     : surface rate coefficient (cm/s)
k2      : pair-loss constant (cm^3/s), counted in molecules lost
beta    : 1/tau + a*k_s (1/s);  n_film : Al atoms per cm^3 of AlN
All reactor parameters are rough round choices, not measured constants.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

gap = 2.0
a = 1.0 / gap
tau = 0.2
k_s = 10.0
k2 = 2.0e-13
diffusivity = 30.0
pressure_torr = 50.0
T_cold, T_hot = 400.0, 1400.0
film_density, film_molar_mass = 3.26, 40.99      # g/cm^3, g/mol
n_film = film_density * const.N_A / film_molar_mass
kappa = a * k_s
beta = 1 / tau + kappa
C_star = beta**2 * tau / k2
to_nm_min = 1e7 * 60 / n_film                    # flux in cm^-2 s^-1 to nm/min


def closed_form(C_in, pair=k2):
    x = C_in * pair / (beta**2 * tau)
    return beta / pair * 2 * x / (1 + np.sqrt(1 + 4 * x))


def root_steady(C_in, surface=k_s):
    def balance(C):
        return (C_in - C) / tau - a * surface * C - k2 * C**2
    return brentq(balance, 0.0, C_in, xtol=1e-3, rtol=1e-14)


def log_slope(function, value, h=1e-3):
    up, down = function(value * np.exp(h)), function(value * np.exp(-h))
    return np.log(up / down) / (2 * h)


def order_formula(x):
    return 0.5 * (1 + 1 / np.sqrt(1 + 4 * x))


def close(value, target, tolerance):
    return abs(value / target - 1) < tolerance


def integrate(rhs, start, duration, scale):
    run = solve_ivp(rhs, (0, duration), start, method="LSODA",
                    rtol=1e-10, atol=1e-11 * scale)
    assert run.success
    return run.y[:, -1]


# Time integration: same steady state from empty and overfilled reactor,
# and decay rate of a small disturbance.
for x in (0.01, 1.0, 100.0):
    C_in = x * C_star

    def reactor(t, y):
        return [(C_in - y[0]) / tau - kappa * y[0] - k2 * y[0]**2]
    C = closed_form(C_in)
    for start in (0.0, 3 * C_in):
        assert close(integrate(reactor, [start], 5.0, C_in)[0], C, 1e-6)
    decay_rate = beta * np.sqrt(1 + 4 * x)
    later = integrate(reactor, [1.001 * C], 1 / decay_rate, C_in)[0]
    assert close((later - C) / (0.001 * C), np.exp(-1), 3e-3)

# Order, its link to the pair-loss share, and sensitivity to k_s.
for x in (0.01, 0.3, 1.0, 6.0, 100.0):
    C_in = x * C_star
    C = root_steady(C_in)
    n = log_slope(root_steady, C_in)
    pair_share = k2 * C**2 * tau / C_in
    assert close(n, order_formula(x), 1e-5)
    assert close(n, 1 / (1 + pair_share), 1e-5)
    numeric = log_slope(lambda s: s * root_steady(C_in, s), k_s)
    assert close(numeric, 1 - kappa / (beta + 2 * k2 * C), 1e-5)

# Asymptotes, first corrections, and crossing point from numerical roots.
C_low, C_high = root_steady(1e-6 * C_star), root_steady(1e8 * C_star)
linear_factor = C_low / (1e-6 * C_star)
root_factor = C_high / np.sqrt(1e8 * C_star)
assert close((root_factor / linear_factor)**2, C_star, 3e-4)
deficit = 1 - root_steady(1e-3 * C_star) * (1 + kappa * tau) / (1e-3 * C_star)
assert close(deficit, 1e-3, 3e-3)
deficit = 1 - root_steady(1e4 * C_star) / np.sqrt(1e4 * C_star / (k2 * tau))
assert close(deficit, 0.005, 4e-3)


def x_at_order(n):
    return (1 / (2 * n - 1)**2 - 1) / 4


for n in (0.9, 0.6):
    found = brentq(lambda q: log_slope(root_steady, 10**q * C_star) - n, -3, 3)
    assert close(10**found, x_at_order(n), 1e-4)

# Individual molecules: every distinct pair reacts at rate k2/volume and
# each event removes two molecules. Tolerance covers sampling noise.
rng = np.random.default_rng(7)
events = 400000
waits = rng.exponential(size=events).tolist()
choices = rng.random(events).tolist()
volume = 3000 / closed_form(C_star)
feed = volume * C_star / tau
molecules, weighted, elapsed = 1500, 0.0, 0.0
for i in range(events):
    single = beta * molecules
    pair = k2 / (2 * volume) * molecules * (molecules - 1)
    total = feed + single + pair
    if i > 50000:
        weighted += molecules * waits[i] / total
        elapsed += waits[i] / total
    pick = choices[i] * total
    molecules += 1 if pick < feed else (-1 if pick < feed + single else -2)
stochastic_ratio = weighted / elapsed / 3000
assert abs(stochastic_ratio - 1) < 0.015


# Pair products that dissociate (rate k_back) or deposit (coefficient k_dep).
def two_species(C_in, k_back, k_dep):
    def rhs(t, y):
        C, dimer = y
        return [(C_in - C) / tau - kappa * C - k2 * C**2 + 2 * k_back * dimer,
                k2 * C**2 / 2 - (k_back + 1 / tau + a * k_dep) * dimer]
    return integrate(rhs, [0.0, 0.0], 10.0, C_in)


def dimer_gain(C_in, k_dep):
    return k_dep * k2 * closed_form(C_in) / (k_s * (1 / tau + a * k_dep))


k_back, k_dep = 20.0, 0.01 * k_s
k2_reversible = k2 / (1 + k_back * tau)
for x in (1.0, 100.0):
    C_in = x * C_star
    C, dimer = two_species(C_in, k_back, 0.0)
    assert close(C, closed_form(C_in, k2_reversible), 1e-6)
    C, dimer = two_species(C_in, 0.0, k_dep)
    assert close(2 * k_dep * dimer / (k_s * C), dimer_gain(C_in, k_dep), 1e-6)
assert log_slope(lambda c: closed_form(c) * (1 + dimer_gain(c, k_dep)),
                 1e8 * C_star) > 0.99


# Plug flow: mean concentration along the reactor.
def plug_mean(C_in):
    return np.log1p(k2 * C_in * -np.expm1(-kappa * tau) / kappa) / (k2 * tau)


for x in (0.01, 1.0, 100.0):
    C_in = x * C_star
    end = integrate(lambda t, y: [-kappa * y[0] - k2 * y[0]**2, y[0]],
                    [C_in, 0.0], tau, C_in)
    assert close(end[1] / tau, plug_mean(C_in), 1e-6)


# Finite diffusion across the gap, feed and exhaust spread over the gap;
# returns the concentration at the wafer.
def wafer_concentration(C_in, D=diffusivity, cells=300):
    dz = gap / cells
    link = D / dz**2
    wall = 1 / (dz / (2 * D) + 1 / k_s)
    transport = (np.diag(np.full(cells - 1, link), 1)
                 + np.diag(np.full(cells - 1, link), -1))
    transport -= np.diag(transport.sum(axis=1))
    transport[-1, -1] -= wall / dz
    C = np.full(cells, closed_form(C_in))
    for _ in range(40):
        residual = transport @ C + (C_in - C) / tau - k2 * C**2
        jacobian = transport - np.diag(1 / tau + 2 * k2 * C)
        step = np.linalg.solve(jacobian, -residual)
        C = C + step
        if np.max(np.abs(step)) < 1e-9 * np.max(C):
            break
    else:
        raise AssertionError("diffusion solution did not converge")
    return wall * C[-1] / k_s


length = np.sqrt(diffusivity * tau)
supply = diffusivity / length * np.tanh(gap / length)
assert close(wafer_concentration(1e-7 * C_star),
             1e-7 * C_star * supply / (supply + k_s), 1e-4)
assert close(wafer_concentration(C_star, 1e4 * diffusivity),
             closed_form(C_star), 1e-3)

# Linear gas temperature profile, uniform mole fraction. Only the extra pair
# loss is sized; k_s refers to the mean gas concentration.
span = T_hot - T_cold
T_gas = span / np.log(T_hot / T_cold)
pair_boost = T_gas**2 / (T_cold * T_hot)
mean_1 = quad(lambda s: 1 / (T_cold + span * s), 0, 1)[0]
mean_2 = quad(lambda s: 1 / (T_cold + span * s)**2, 0, 1)[0]
assert close(1 / mean_1, T_gas, 1e-8)
assert close(mean_2 / mean_1**2, pair_boost, 1e-8)

gas_density = pressure_torr * const.torr / (const.k * T_gas) * 1e-6
mTorr_per_conc = 1e3 * pressure_torr / gas_density
amide_mass = 73e-3 / const.N_A                   # kg, dimethylaluminium amide
diameter = 0.6e-9                                # m, rough
speed = np.sqrt(16 * const.k * T_gas / (np.pi * amide_mass))
k_collision = np.pi * diameter**2 * speed * 1e6

print(f"gap {gap:.1f} cm; area/volume a {a:.2f} 1/cm; tau {tau:.2f} s")
print(f"k_s {k_s:.1f} cm/s; k2 {k2:.2e} cm^3/s; D {diffusivity:.0f} cm^2/s")
print(f"pressure {pressure_torr:.0f} Torr; gas {T_cold:.0f} to {T_hot:.0f} K")
print(f"film density {film_density:.2f} g/cm^3, {film_molar_mass:.2f} g/mol")
print(f"film Al density n_film {n_film:.3e} cm^-3")
print(f"mean-density gas temperature {T_gas:.0f} K")
print(f"total gas density {gas_density:.3e} cm^-3")
print(f"kappa = a k_s {kappa:.2f} 1/s; beta {beta:.2f} 1/s")
print(f"kappa*tau {kappa * tau:.2f}")
print(f"crossover C_star {C_star:.3e} cm^-3")
print(f"crossover partial pressure {C_star * mTorr_per_conc:.2f} mTorr")
print(f"crossover mole fraction {C_star / gas_density:.2e}")
G_cross = k_s * beta / k2 * to_nm_min
print(f"growth where asymptotes cross {G_cross:.3f} nm/min")
print(f"true/asymptote growth at x=1: {closed_form(C_star) * k2 / beta:.4f}")
print("x, C_in (cm^-3), C (cm^-3), G, G_lin, G_sqrt (nm/min), order")
grid = (0.01, 0.1, 1.0, 10.0, 100.0)
for x in grid:
    C_in = x * C_star
    C = closed_form(C_in)
    G_lin = k_s * C_in / (1 + kappa * tau) * to_nm_min
    G_sqrt = k_s * np.sqrt(C_in / (k2 * tau)) * to_nm_min
    print(f"{x:6.2f} {C_in:.2e} {C:.3e} {k_s * C * to_nm_min:.4f} "
          f"{G_lin:.4f} {G_sqrt:.4f} {order_formula(x):.4f}")
print("x, feed shares (%): film, exhaust, pairs; decay time (ms); dlnG/dlnk_s")
for x in grid:
    C_in = x * C_star
    C = closed_form(C_in)
    shares = np.array([kappa * C, C / tau, k2 * C**2]) * tau / C_in * 100
    assert close(shares.sum(), 100, 1e-9)
    decay_ms = 1e3 / (beta * np.sqrt(1 + 4 * x))
    sensitivity = 1 - kappa / (beta + 2 * k2 * C)
    print(f"{x:6.2f} {shares[0]:.2f} {shares[1]:.2f} {shares[2]:.2f} "
          f"{decay_ms:.2f} {sensitivity:.4f}")
x_a, x_b = x_at_order(0.9), x_at_order(0.6)
print(f"order 0.9 at x={x_a:.4f}; order 0.6 at x={x_b:.4f}")
print(f"inlet ratio between these orders {x_b / x_a:.1f}")
C_practical = 1e-3 * gas_density
x_p = C_practical / C_star
print(f"inlet mole fraction 0.1 %: C_in {C_practical:.3e} cm^-3, x={x_p:.2f}")
print(f"  growth {k_s * closed_form(C_practical) * to_nm_min:.2f} nm/min, "
      f"order {order_formula(x_p):.3f}")
print(f"stochastic/closed-form concentration at x=1: {stochastic_ratio:.4f}")
print(f"k2 / collision limit {k2 / k_collision:.1e}; "
      f"limit {k_collision:.1e} cm^3/s")
print(f"dissociation {k_back:.0f} 1/s: k2 factor {k2_reversible / k2:.3f}")
print(f"depositing dimers tested with k_dep/k_s = {k_dep / k_s:.3f}")
print("neglected effects, growth/stirred model (T profile: pair loss only):")
for x in (0.01, 1.0, x_p, 100.0):
    C_in = x * C_star
    C = closed_form(C_in)
    print(f" x={x:.2f}: diffusion {wafer_concentration(C_in) / C:.3f}, "
          f"plug {plug_mean(C_in) / C:.3f}, "
          f"dimers {1 + dimer_gain(C_in, k_dep):.3f}, "
          f"T profile {closed_form(C_in, k2 * pair_boost) / C:.3f}")
print(f"pair-loss boost from temperature profile {pair_boost:.3f}")
print("orders at x=100: "
      f"diffusion {log_slope(wafer_concentration, 100 * C_star):.3f}, "
      f"plug {log_slope(plug_mean, 100 * C_star):.3f}")
print(f"precursor mole fraction at x=100: {100 * C_star / gas_density:.4f}")
print("tests ok")
```

It prints:

```
gap 2.0 cm; area/volume a 0.50 1/cm; tau 0.20 s
k_s 10.0 cm/s; k2 2.00e-13 cm^3/s; D 30 cm^2/s
pressure 50 Torr; gas 400 to 1400 K
film density 3.26 g/cm^3, 40.99 g/mol
film Al density n_film 4.790e+22 cm^-3
mean-density gas temperature 798 K
total gas density 6.049e+17 cm^-3
kappa = a k_s 5.00 1/s; beta 10.00 1/s
kappa*tau 1.00
crossover C_star 1.000e+14 cm^-3
crossover partial pressure 8.27 mTorr
crossover mole fraction 1.65e-04
growth where asymptotes cross 6.264 nm/min
true/asymptote growth at x=1: 0.6180
x, C_in (cm^-3), C (cm^-3), G, G_lin, G_sqrt (nm/min), order
  0.01 1.00e+12 4.951e+11 0.0620 0.0626 0.6264 0.9903
  0.10 1.00e+13 4.580e+12 0.5738 0.6264 1.9808 0.9226
  1.00 1.00e+14 3.090e+13 3.8712 6.2637 6.2637 0.7236
 10.00 1.00e+15 1.351e+14 16.9218 62.6370 19.8075 0.5781
100.00 1.00e+16 4.756e+14 59.5834 626.3696 62.6370 0.5250
x, feed shares (%): film, exhaust, pairs; decay time (ms); dlnG/dlnk_s
  0.01 49.51 49.51 0.98 98.06 0.5097
  0.10 45.80 45.80 8.39 84.52 0.5774
  1.00 30.90 30.90 38.20 44.72 0.7764
 10.00 13.51 13.51 72.98 15.62 0.9219
100.00 4.76 4.76 90.49 4.99 0.9750
order 0.9 at x=0.1406; order 0.6 at x=6.0000
inlet ratio between these orders 42.7
inlet mole fraction 0.1 %: C_in 6.049e+14 cm^-3, x=6.05
  growth 12.59 nm/min, order 0.600
stochastic/closed-form concentration at x=1: 1.0017
k2 / collision limit 2.6e-04; limit 7.7e-10 cm^3/s
dissociation 20 1/s: k2 factor 0.200
depositing dimers tested with k_dep/k_s = 0.010
neglected effects, growth/stirred model (T profile: pair loss only):
 x=0.01: diffusion 0.902, plug 1.261, dimers 1.000, T profile 0.999
 x=1.00: diffusion 0.868, plug 1.020, dimers 1.012, T profile 0.964
 x=6.05: diffusion 0.869, plug 0.694, dimers 1.040, T profile 0.949
 x=100.00: diffusion 0.906, plug 0.291, dimers 1.188, T profile 0.940
pair-loss boost from temperature profile 1.138
orders at x=100: diffusion 0.542, plug 0.180
precursor mole fraction at x=100: 0.0165
tests ok
```
